# Comment on dropping phonon energies from polar band-edge shifts: verification in Python

```python
# Result under test: the second-order Frohlich shift of a polar band edge is
# -alpha*hbar*omega when the phonon energy is kept in the denominator, and
# diverges as 1/q_min when it is dropped (static or adiabatic formula).
# Symbols: w = LO phonon energy (eV), hb = hbar^2/2m (eV nm^2),
# q0 = sqrt(w/hb) (1/nm), |g_q|^2 = C/(V q^2), A = C/(2 pi^2),
# kappa = 1/eps_inf - 1/eps_static, shift = alpha*w (eV, magnitude).
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.special import sici

pi = np.pi
# Rough typical GaAs parameters (inputs)
mass, eps_inf, eps_st = 0.067, 10.9, 12.9
w, gap, a_lat, temp = 0.036, 1.4, 0.565, 300.0

ke = sc.e / (4 * pi * sc.epsilon_0) * 1e9            # e^2/(4 pi eps0), eV nm
hb = sc.hbar**2 / (2 * mass * sc.m_e) / sc.e * 1e18  # eV nm^2
kappa = 1 / eps_inf - 1 / eps_st
q0 = np.sqrt(w / hb)
C = 2 * pi * ke * kappa * w
A = C / (2 * pi**2)
alpha = ke * kappa * q0 / (2 * w)
shift = alpha * w

print("GaAs, rough inputs: mass %.3f m_e, eps_inf %.1f, eps_static %.1f"
      % (mass, eps_inf, eps_st))
print("LO energy %.1f meV, gap %.2f eV, lattice constant %.3f nm"
      % (1e3 * w, gap, a_lat))
print("kappa = %.5f, q0 = %.4f 1/nm, 1/q0 = %.3f nm" % (kappa, q0, 1 / q0))
print("alpha = %.4f, finite shift -alpha*hbar*omega = %.3f meV"
      % (alpha, -1e3 * shift))

# Coupling strength: bare eps_inf repulsion plus phonon attraction
# must equal the repulsion screened by the static constant.
r = 5.0
attraction = -2 * A / w * sici(1e7)[0] / r
assert abs(ke / (eps_inf * r) + attraction - ke / (eps_st * r)) < 1e-7

# Dynamic second-order integral from the definition
def dynamic(lo, hi):
    return A * quad(lambda q: 1 / (hb * q * q + w), lo, hi)[0]

full = dynamic(0, q0) + dynamic(q0, np.inf)
assert abs(full / shift - 1) < 1e-7
half = dynamic(0, q0) / full
assert abs(half - 0.5) < 1e-7
print("Share of finite shift from q < q0: %.3f" % half)

# Static integral with an infrared cutoff
print("Static formula with lower cutoff q_min:")
for ratio in (1.0, 0.1, 0.01):
    qm = ratio * q0
    # logarithmic variable, upper end 1e6*q_min
    num = A * quad(lambda u: np.exp(-u) / (hb * qm), 0, np.log(1e6))[0]
    law = 2 / pi * shift / ratio
    assert abs(num / law - 1) < 1e-5
    print("  q_min/q0 = %.2f: static %.2f meV" % (ratio, -1e3 * num))

# One pair of modes +q,-q in units of w: quantized phonons, momentum conserved
g, eps = 0.01, 0.001
nph = 7
low = np.diag(np.sqrt(np.arange(1, nph)), 1)
num_op, one = np.diag(np.arange(nph)), np.eye(nph)
n1, n2 = np.kron(num_op, one), np.kron(one, num_op)
x = low + low.T
ham = eps * (n1 - n2) @ (n1 - n2) + n1 + n2 + g * (np.kron(x, one) + np.kron(one, x))
quantum = np.linalg.eigvalsh(ham)[0]
assert abs(quantum / (-2 * g * g / (1 + eps)) - 1) < 1e-3

# Same modes frozen: complex Gaussian amplitude z, t = |z|^2, weight exp(-t)
def frozen_mean(g, eps, nmax=40):
    n = np.arange(-nmax, nmax + 1)
    nodes, weights = np.polynomial.laguerre.laggauss(40)
    low_e = [eigh_tridiagonal(eps * n**2.0, np.full(2 * nmax, g * np.sqrt(t)),
                              eigvals_only=True, select="i",
                              select_range=(0, 0))[0] for t in nodes]
    return float(np.dot(weights, low_e))

assert abs(frozen_mean(0.01, 1.0) / (-2 * 0.01**2) - 1) < 1e-3
frozen = frozen_mean(g, eps)
static2 = -2 * g * g / eps
assert frozen > -np.sqrt(pi) * g and static2 < -np.sqrt(pi) * g
assert frozen < 10 * quantum
print("One mode pair, g = %.3f, eps_q = %.3f (units of hbar*omega):" % (g, eps))
print("  quantized phonons, diagonalized: %.4e" % quantum)
print("  static second order: %.4e" % static2)
print("  frozen potential to all orders, mean: %.4e" % frozen)
print("  lower bound -sqrt(pi)*g: %.4e" % (-np.sqrt(pi) * g))

# Static denominator with imaginary broadening delta
print("Static formula with broadening delta:")
for delta in (0.1, w / 2, 0.01, 0.001):
    qd = np.sqrt(delta / hb)
    f = lambda s: -(1 / (-hb * (s * qd)**2 + 1j * delta)).real * qd
    num = A * (quad(f, 0, 1)[0] + quad(f, 1, np.inf)[0])
    assert abs(num / (shift * np.sqrt(w / (2 * delta))) - 1) < 1e-6
    print("  delta = %.1f meV: static %.3f meV" % (1e3 * delta, -1e3 * num))

# Uniform q grid of a cubic cell of side L, q = 0 omitted
R = 80
sq = np.arange(-R, R + 1)**2
n_sq = (sq[:, None, None] + sq[None, :, None] + sq[None, None, :]).ravel()
counts = np.bincount(n_sq)[1:R * R + 1]
s = np.arange(1, R * R + 1, dtype=float)
S4 = np.sum(counts / s**2) + 4 * pi / R

def theta_term(v):
    if v < 1:
        th = np.sqrt(pi) / v * (1 + 2 * sum(np.exp(-(pi * k / v)**2) for k in (1, 2)))
    else:
        th = 1 + 2 * sum(np.exp(-(k * v)**2) for k in (1, 2, 3, 4))
    return 2 * v**3 * (th**3 - 1)

S4_theta = quad(theta_term, 0, 1)[0] + quad(theta_term, 1, np.inf)[0]
assert abs(S4 / S4_theta - 1) < 1e-4
def lattice_K(a):
    return 2 * pi * np.sqrt(pi / a) + a - np.sum(counts * np.exp(-a * s) / s)
K = lattice_K(0.3)
assert abs(K - lattice_K(0.15)) < 1e-8

def grid_dynamic(L):
    b = q0 * L / (2 * pi)
    tail = 4 * pi / b * np.arctan(b / R)
    return shift * q0 * L / (4 * pi**3) * (np.sum(counts / (s * (s + b * b))) + tail)

print("Lattice constants: S4 = %.4f, K = %.4f, K/pi = %.4f" % (S4, K, K / pi))
print("q grid of cubic cell, q = 0 omitted (L; dynamic; static):")
for L in (10.0, 20.0, 40.0, 80.0, 160.0):
    dyn, sta = grid_dynamic(L), shift * q0 * L * S4 / (4 * pi**3)
    y = q0 * L
    if y > 9:
        assert abs(dyn / shift - (1 - K / (pi * y) + 4 * pi / y**3)) < 3e-4
    print("  %.0f nm; %.3f meV; %.3f meV" % (L, -1e3 * dyn, -1e3 * sta))
L_cross = 4 * pi**3 / (S4 * q0)
print("Static sum accidentally equals -alpha*hbar*omega at L = %.1f nm" % L_cross)
print("  that is %.0f lattice constants per side" % (L_cross / a_lat))

# Zone cutoff: sphere with the volume of the fcc Brillouin zone
Q = (6 * pi**2 / (a_lat**3 / 4))**(1 / 3)
cut = dynamic(0, q0) + dynamic(q0, Q)
print("Zone radius Q = %.2f 1/nm; shift cut at Q = %.3f meV" % (Q, -1e3 * cut))

# Nonpolar control: q-independent optical coupling, same mass and phonon
kept = quad(lambda q: hb * q * q / (hb * q * q + w), 0, Q, points=[q0])[0]
err = 1 - kept / Q
assert abs(err - q0 / Q * np.arctan(Q / q0)) < 1e-7
print("Nonpolar coupling: part of static shift lost with hbar*omega: %.2f %%"
      % (100 * err))

# Two-band model: nonparabolic band, overlaps and interband coupling
def two_band(qmin, phonon):
    q = np.geomspace(qmin, Q, 6000)
    h = np.zeros((q.size, 2, 2))
    h[:, 0, 1] = h[:, 1, 0] = np.sqrt(gap * hb) * q
    h[:, 1, 1] = -gap
    e, v = np.linalg.eigh(h)
    intra = -A * v[:, 0, 1]**2 / (e[:, 1] + phonon)
    inter = A * v[:, 0, 0]**2 / (-e[:, 0] + phonon)
    return [np.trapezoid(f * q, np.log(q)) if hasattr(np, "trapezoid")
            else np.trapz(f * q, np.log(q)) for f in (intra, inter)]

intra_d, inter_d = two_band(1e-4 * q0, w)
intra_2, inter_2 = two_band(1e-2 * q0, 0.0)
intra_3, inter_3 = two_band(1e-3 * q0, 0.0)
assert 9.5 < intra_3 / intra_2 < 10.5
assert abs(inter_3 / inter_2 - 1) < 1e-4
inter_err = inter_3 / inter_d - 1
assert 0 < inter_err < w / gap
print("Two-band model: intraband %.3f meV, interband %+.3f meV, sum %.3f meV"
      % (1e3 * intra_d, 1e3 * inter_d, 1e3 * (intra_d + inter_d)))
print("  static intraband, q_min/q0 = 0.01 and 0.001: %.1f and %.1f meV"
      % (1e3 * intra_2, 1e3 * intra_3))
print("  interband error from dropping hbar*omega: %.2f %%" % (100 * inter_err))

# Mean phonon number in the cloud: size of higher orders
cloud = A * q0 * quad(lambda y: 1 / (hb * (y * q0)**2 + w)**2, 0, np.inf)[0]
assert abs(cloud / (alpha / 2) - 1) < 1e-6
print("Mean phonon number alpha/2 = %.4f" % cloud)

# Temperature: emission (n+1) and absorption (n), small broadening eta
nB = 1 / np.expm1(w * sc.e / (sc.k * temp))
eta = 1e-3
def absorb(part):
    f = lambda y: getattr(1 / (1 - y * y + 1j * eta), part)
    return quad(f, 0, 3, points=[1.0], limit=400)[0] + quad(f, 3, np.inf)[0]
pref = A * q0 / w
hot = -(nB + 1) * full + nB * pref * absorb("real")
width = -nB * pref * absorb("imag")
assert abs(hot / (-(nB + 1) * shift) - 1) < 2e-3
assert abs(width / (nB * shift) - 1) < 2e-3
print("At %.0f K: n = %.3f, shift %.2f meV, half-width %.2f meV"
      % (temp, nB, 1e3 * hot, 1e3 * width))

# Ideally thin layer, bulk phonons: integrate over q_z and in-plane q
nodes, weights = np.polynomial.legendre.leggauss(12)
layer = 0.0
for u, wt in zip((nodes + 1) * pi / 4, weights * pi / 4):
    qp = np.tan(u)
    inner = 2 * (quad(lambda z: 1 / (qp**2 + z * z), 0, qp)[0]
                 + quad(lambda z: 1 / (qp**2 + z * z), qp, np.inf)[0])
    layer += wt * qp * inner          # Jacobian cancels 1/(1+qp^2)
layer *= C * q0 / (4 * pi**2 * w)
assert abs(layer / (pi / 2 * shift) - 1) < 1e-5
print("Ideally thin layer: shift %.3f meV" % (-1e3 * layer))

# Free carriers: plasmon energy against the LO phonon energy
dens = 1e18                            # cm^-3
plasmon = sc.hbar * np.sqrt(dens * 1e6 * sc.e**2 /
                            (sc.epsilon_0 * eps_inf * mass * sc.m_e)) / sc.e
print("Plasmon energy at %.0e cm^-3: %.1f meV" % (dens, 1e3 * plasmon))
print("Density where plasmon energy equals LO energy: %.2e cm^-3"
      % (dens * (w / plasmon)**2))
print("tests ok")
```

Running it gives:

```
GaAs, rough inputs: mass 0.067 m_e, eps_inf 10.9, eps_static 12.9
LO energy 36.0 meV, gap 1.40 eV, lattice constant 0.565 nm
kappa = 0.01422, q0 = 0.2516 1/nm, 1/q0 = 3.974 nm
alpha = 0.0716, finite shift -alpha*hbar*omega = -2.577 meV
Share of finite shift from q < q0: 0.500
Static formula with lower cutoff q_min:
  q_min/q0 = 1.00: static -1.64 meV
  q_min/q0 = 0.10: static -16.40 meV
  q_min/q0 = 0.01: static -164.04 meV
One mode pair, g = 0.010, eps_q = 0.001 (units of hbar*omega):
  quantized phonons, diagonalized: -1.9980e-04
  static second order: -2.0000e-01
  frozen potential to all orders, mean: -1.4928e-02
  lower bound -sqrt(pi)*g: -1.7725e-02
Static formula with broadening delta:
  delta = 100.0 meV: static -1.093 meV
  delta = 18.0 meV: static -2.577 meV
  delta = 10.0 meV: static -3.457 meV
  delta = 1.0 meV: static -10.932 meV
Lattice constants: S4 = 16.5323, K = 8.9136, K/pi = 2.8373
q grid of cubic cell, q = 0 omitted (L; dynamic; static):
  10 nm; -0.802 meV; -0.864 meV
  20 nm; -1.354 meV; -1.728 meV
  40 nm; -1.882 meV; -3.457 meV
  80 nm; -2.217 meV; -6.914 meV
  160 nm; -2.396 meV; -13.827 meV
Static sum accidentally equals -alpha*hbar*omega at L = 29.8 nm
  that is 53 lattice constants per side
Zone radius Q = 10.95 1/nm; shift cut at Q = -2.539 meV
Nonpolar coupling: part of static shift lost with hbar*omega: 3.56 %
Two-band model: intraband -2.701 meV, interband +0.191 meV, sum -2.510 meV
  static intraband, q_min/q0 = 0.01 and 0.001: -164.2 and -1640.5 meV
  interband error from dropping hbar*omega: 0.94 %
Mean phonon number alpha/2 = 0.0358
At 300 K: n = 0.331, shift -3.43 meV, half-width 0.85 meV
Ideally thin layer: shift -4.047 meV
Plasmon energy at 1e+18 cm^-3: 43.5 meV
Density where plasmon energy equals LO energy: 6.86e+17 cm^-3
tests ok
```
